# Vector and axial current correlators for two unequal fermion masses: verification in Python

```python
"""One-loop correlators of currents built from two free Dirac fields.

Result under test (hbar = c = 1, delta = m1 - m2, Sigma = m1 + m2):
  tensor = (q^mu q^nu - q^2 g^munu) Pi_T + q^mu q^nu Pi_L,   F = q^2 Pi_L
  vector: q^2 F_V = delta^2 [Pi_S(q^2) - Pi_S(0)]
  axial:  q^2 F_A = Sigma^2 [Pi_P(q^2) - Pi_P(0)]
Pi_S, Pi_P are the scalar and pseudoscalar correlators. Finite parts are
MS-bar at scale mu = 1. The sign sigma = +1 means V or S, -1 means A or P.
All masses are in an arbitrary mass unit M.
"""
import numpy as np
from scipy.special import gamma, roots_jacobi

# ---------- explicit Dirac matrices ----------
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
unit4 = np.eye(4, dtype=complex)
gam = [np.kron(pauli[2], np.eye(2))]
gam += [np.kron(1j * pauli[1], p) for p in pauli]
gamma5 = 1j * gam[0] @ gam[1] @ gam[2] @ gam[3]
metric = np.diag([1.0, -1.0, -1.0, -1.0])


def slash(p):
    return sum(metric[a, a] * p[a] * gam[a] for a in range(4))


def dirac_bar(vertex):
    return gam[0] @ vertex.conj().T @ gam[0]


def vertices(sigma):
    """Current vertices and the matching scalar vertex."""
    if sigma == 1:
        return gam, unit4
    return [g @ gamma5 for g in gam], 1j * gamma5


def close(a, b, tol):
    return abs(a - b) <= tol * max(abs(a), abs(b))


m1, m2 = 1.0, 2.0
q2, s_time = -4.0, 16.0
delta, Sigma = m1 - m2, m1 + m2

# Loop traces from matrices against the reduced trace expressions.
rng = np.random.default_rng(4)
k_vec, p_vec = rng.normal(size=4), rng.normal(size=4)
pk = p_vec @ metric @ k_vec
for sigma in (1, -1):
    cur, sca = vertices(sigma)
    prop2, prop1 = slash(p_vec) + m2 * unit4, slash(k_vec) + m1 * unit4
    for a in range(4):
        for b in range(4):
            tr = np.trace(cur[a] @ prop2 @ dirac_bar(cur[b]) @ prop1)
            red = 4 * (p_vec[a] * k_vec[b] + p_vec[b] * k_vec[a]
                       + metric[a, b] * (sigma * m1 * m2 - pk))
            assert abs(tr - red) < 1e-11
    tr = np.trace(sca @ prop2 @ dirac_bar(sca) @ prop1)
    assert abs(tr - 4 * (pk + sigma * m1 * m2)) < 1e-11


# ---------- absorptive parts from spin sums and phase space ----------
def spin_sum(s, ma, mb, sigma):
    """Im of Pi_L, Pi_T and the scalar correlator in the rest frame of q."""
    root = np.sqrt(s)
    mom = np.sqrt((s - (ma + mb)**2) * (s - (ma - mb)**2)) / (2 * root)
    phase_space = mom / (4 * np.pi * root)
    cur, sca = vertices(sigma)
    h00 = h11 = hs = 0.0
    for axis in range(3):
        for sign in (1, -1):
            n = np.zeros(3)
            n[axis] = sign * mom
            pa = np.r_[np.sqrt(ma**2 + mom**2), n]
            pb = np.r_[np.sqrt(mb**2 + mom**2), -n]
            anti, part = slash(pa) - ma * unit4, slash(pb) + mb * unit4

            def strength(v):
                return np.trace(anti @ v @ part @ dirac_bar(v)).real / 6
            h00 += strength(cur[0])
            h11 += strength(cur[1])
            hs += strength(sca)
    half = 0.5 * phase_space
    return half * h00 / s, half * h11 / s, half * hs


def closed_spectral(s, ma, mb, sigma):
    d2, S2 = (ma - mb)**2, (ma + mb)**2
    root_lam = np.sqrt((s - d2) * (s - S2))
    if sigma == -1:
        d2, S2 = S2, d2
    scalar = root_lam * (s - S2) / (8 * np.pi * s)
    trans = root_lam * (s - d2) * (2 * s + S2) / (24 * np.pi * s**3)
    return d2 * scalar / s**2, trans, scalar


for ma, mb, s in ((1, 2, 16.0), (1, 2, 9.5), (0.3, 1.7, 40.0)):
    for sigma in (1, -1):
        for a, b in zip(spin_sum(s, ma, mb, sigma),
                        closed_spectral(s, ma, mb, sigma)):
            assert close(a, b, 1e-10)

# Threshold powers measured on the spin sums.
powers = {}
for sigma in (1, -1):
    near = spin_sum(Sigma**2 * (1 + 1e-5), m1, m2, sigma)
    far = spin_sum(Sigma**2 * (1 + 2e-5), m1, m2, sigma)
    powers[sigma] = [np.log(far[i] / near[i]) / np.log(2) for i in (0, 1)]
for got, want in zip(powers[1] + powers[-1], (1.5, 0.5, 0.5, 1.5)):
    assert abs(got - want) < 1e-3

# ---------- Feynman-parameter formulas ----------
nodes, weights = np.polynomial.legendre.leggauss(200)
x, wx = (nodes + 1) / 2, weights / 2


def delta_x(qq, ma, mb):
    return (1 - x) * ma**2 + x * mb**2 - x * (1 - x) * qq


def loop4(qq, ma, mb, sigma):
    """MS-bar finite parts: F, Pi_T + Pi_L, scalar correlator."""
    D = delta_x(qq, ma, mb)
    M2 = (1 - x) * ma**2 + x * mb**2
    mm = sigma * ma * mb
    B = -np.log(D)
    F = wx @ (B * (M2 - mm)) / (4 * np.pi**2)
    TL = wx @ (B * x * (1 - x)) / (2 * np.pi**2)
    sc = -wx @ (B * (2 * D - x * (1 - x) * qq + mm) + D) / (4 * np.pi**2)
    return F, TL, sc


def loop_d(d, qq, ma, mb, sigma):
    """q q contraction, g contraction and scalar correlator in d dims."""
    D = delta_x(qq, ma, mb)
    M2 = (1 - x) * ma**2 + x * mb**2
    mm = sigma * ma * mb
    w = wx * D**(d / 2 - 2) * 4 * gamma(2 - d / 2) / (4 * np.pi)**(d / 2)
    return (qq * (w @ (M2 - mm)),
            w @ (2 * x * (1 - x) * (1 - d) * qq + d * (M2 - mm)),
            w @ (d / (2 - d) * D + x * (1 - x) * qq - mm))


# ---------- raw Euclidean momentum integrals, convergent for 1 < d < 2 ------
dim = 1.5
step = 0.05
K = np.exp(np.arange(-40, 90, step))[:, None]
sphere = 2 * np.pi**(dim / 2) / gamma(dim / 2) / (2 * np.pi)**dim
cosine, w_ang = roots_jacobi(80, (dim - 3) / 2, (dim - 3) / 2)
w_ang = w_ang / w_ang.sum()


def integrate(f):
    return sphere * step * np.sum((K**dim * f) @ w_ang)


def raw_loop(Q, ma, mb, sigma):
    QK = Q * K * cosine
    QP, PK = QK + Q**2, K**2 + QK
    den = (K**2 + ma**2) * (K**2 + 2 * QK + Q**2 + mb**2)
    mm = sigma * ma * mb
    n_qq = 4 * (2 * QP * QK - Q**2 * PK - mm * Q**2)
    n_g = 4 * (-(2 - dim) * PK + dim * mm)
    n_s = 4 * (-PK + mm)
    return tuple(-integrate(n / den) for n in (n_qq, n_g, n_s))


def raw_condensate(m):
    return -integrate(4 * m / (K**2 + m**2) * np.ones_like(cosine))


cond_d = [raw_condensate(m) for m in (m1, m2)]
ward_d = {}
for sigma in (1, -1):
    raw = raw_loop(np.sqrt(-q2), m1, m2, sigma)
    for a, b in zip(raw, loop_d(dim, q2, m1, m2, sigma)):
        assert close(a, b, 1e-8)
    raw_zero = raw_loop(0.0, m1, m2, sigma)
    mass = m1 - sigma * m2
    contact = mass * (cond_d[0] - sigma * cond_d[1])
    assert close(raw[0], mass**2 * raw[2] + contact, 1e-8)
    assert close(raw[0], mass**2 * (raw[2] - raw_zero[2]), 1e-8)
    # The contact term is essential: without it the relation fails.
    assert abs(raw[0] - mass**2 * raw[2]) > 1e-2 * abs(raw[0])
    ward_d[sigma] = (raw[0], mass**2 * raw[2], contact)

# ---------- four dimensions: Ward identity, factorization, dispersion -------
cond = [m**3 * (1 - np.log(m**2)) / (4 * np.pi**2) for m in (m1, m2)]
D = delta_x(q2, m1, m2)
log_int = wx @ np.log(D)
G = wx @ ((1 - 2 * x) * np.log(D)) / (m1**2 - m2**2)
t, wt = (np.polynomial.legendre.leggauss(60)[0] + 1) / 2, \
    np.polynomial.legendre.leggauss(60)[1] / 2
res, res0, disp = {}, {}, {}
for sigma in (1, -1):
    res[sigma] = loop4(q2, m1, m2, sigma)
    res0[sigma] = loop4(0.0, m1, m2, sigma)
    F, TL, sc = res[sigma]
    F0, TL0, sc0 = res0[sigma]
    mass, other = m1 - sigma * m2, m1 + sigma * m2
    assert close(q2 * F, mass**2 * (sc - sc0), 1e-10)
    assert close(mass * sc0, -(cond[0] - sigma * cond[1]), 1e-9)
    factored = mass**2 / (8 * np.pi**2) * (-log_int - other**2 * G)
    assert close(F, factored, 1e-10)
    # Dispersion integrals over the spin sums, s = Sigma^2 / (1 - t^2).
    s_nodes = Sigma**2 / (1 - t**2)
    jac = wt * 2 * Sigma**2 * t / (1 - t**2)**2
    im = np.array([spin_sum(s, m1, m2, sigma)[:2] for s in s_nodes])
    dF = q2 / np.pi * np.sum(jac * im[:, 0] / (s_nodes - q2))
    dTL = q2 / np.pi * np.sum(jac * im.sum(axis=1)
                              / (s_nodes * (s_nodes - q2)))
    assert close(dF, F - F0, 1e-7)
    assert close(dTL, TL - TL0, 1e-7)
    disp[sigma] = dF

# Equal masses: F_V vanishes as delta^2 with a finite coefficient.
m_eq, split = 1.5, 1e-3
De = delta_x(q2, m_eq, m_eq)
limit = (-(wx @ np.log(De)) - 2 * m_eq**2 * (wx @ ((1 - 2 * x)**2 / De))) \
    / (8 * np.pi**2)
ratio = loop4(q2, m_eq + split / 2, m_eq - split / 2, 1)[0] / split**2
assert close(ratio, limit, 1e-5)
FV_eq, FA_eq = (loop4(q2, m_eq, m_eq, sg)[0] for sg in (1, -1))
assert abs(FV_eq) < 1e-14 and abs(FA_eq) > 1e-3

# ---------- printed numbers ----------
print(f"masses m1, m2 = {m1:.1f}, {m2:.1f} M; scale mu = 1 M")
print(f"delta^2, Sigma^2 = {delta**2:.1f}, {Sigma**2:.1f} M^2")
print(f"spacelike q^2 = {q2:.1f} M^2; timelike s = {s_time:.1f} M^2")
print(f"integral of ln(Delta/mu^2) = {log_int:.8f} (no unit)")
print(f"G(q^2) = {G:.8f} M^-2")
print(f"condensates 1, 2 = {cond[0]:.8f}, {cond[1]:.8f} M^3")
for sigma, cn, sn in ((1, "V", "S"), (-1, "A", "P")):
    F, TL, sc = res[sigma]
    F0, TL0, sc0 = res0[sigma]
    mass = m1 - sigma * m2
    print(f"F_{cn}(q^2), F_{cn}(0) = {F:.8f}, {F0:.8f} M^2")
    print(f"F_{cn}(q^2)/(mass factor)^2 = {F / mass**2:.8f} (no unit)")
    print(f"Pi_L^{cn}(q^2) = {F / q2:.8f} (no unit)")
    print(f"Pi_T^{cn}(q^2) = {TL - F / q2:.8f} (no unit)")
    print(f"Pi_{sn}(q^2), Pi_{sn}(0) = {sc:.8f}, {sc0:.8f} M^2")
    print(f"q^2 F_{cn} = {q2 * F:.8f} M^4")
    print(f"(mass factor)^2 [Pi_{sn}(q^2)-Pi_{sn}(0)] = "
          f"{mass**2 * (sc - sc0):.8f} M^4")
    print(f"F_{cn}(q^2)-F_{cn}(0): loop {F - F0:.8f}, "
          f"dispersion {disp[sigma]:.8f} M^2")
    iL, iT, iS = spin_sum(s_time, m1, m2, sigma)
    print(f"at s: Im Pi_L^{cn}, Im Pi_T^{cn} = {iL:.8f}, {iT:.8f} (no unit)")
    print(f"at s: Im Pi_{sn} = {iS:.8f} M^2")
    print(f"threshold powers {cn}: long. {powers[sigma][0]:.4f}, "
          f"transv. {powers[sigma][1]:.4f}")
    a, b, c = ward_d[sigma]
    print(f"d = {dim}, {cn}: qq contraction {a:.8f} M^1.5")
    print(f"d = {dim}, {cn}: scalar term {b:.8f}, contact {c:.8f} M^1.5")
print(f"equal masses m = {m_eq} M: |F_V| below 1e-14 M^2: "
      f"{abs(FV_eq) < 1e-14}")
print(f"equal masses: F_A(q^2) = {FA_eq:.8f} M^2")
print(f"F_V/delta^2 at splitting {split} M = {ratio:.8f} (no unit)")
print(f"F_V/delta^2, equal-mass limit = {limit:.8f} (no unit)")
print("all assertions hold")
```

Running it gives:

```
masses m1, m2 = 1.0, 2.0 M; scale mu = 1 M
delta^2, Sigma^2 = 1.0, 9.0 M^2
spacelike q^2 = -4.0 M^2; timelike s = 16.0 M^2
integral of ln(Delta/mu^2) = 1.09701320 (no unit)
G(q^2) = 0.06215518 M^-2
condensates 1, 2 = 0.02533030, -0.07827960 M^3
F_V(q^2), F_V(0) = -0.02097868, -0.01899772 M^2
F_V(q^2)/(mass factor)^2 = -0.02097868 (no unit)
Pi_L^V(q^2) = 0.00524467 (no unit)
Pi_T^V(q^2) = -0.01508698 (no unit)
Pi_S(q^2), Pi_S(0) = 0.18752460, 0.10360990 M^2
q^2 F_V = 0.08391470 M^4
(mass factor)^2 [Pi_S(q^2)-Pi_S(0)] = 0.08391470 M^4
F_V(q^2)-F_V(0): loop -0.00198095, dispersion -0.00198095 M^2
at s: Im Pi_L^V, Im Pi_T^V = 0.00069678, 0.02040557 (no unit)
at s: Im Pi_S = 0.17837453 M^2
threshold powers V: long. 1.5000, transv. 0.5000
d = 1.5, V: qq contraction -0.05656242 M^1.5
d = 1.5, V: scalar term 0.84346965, contact -0.90003207 M^1.5
F_A(q^2), F_A(0) = -0.13212935, -0.10495785 M^2
F_A(q^2)/(mass factor)^2 = -0.01468104 (no unit)
Pi_L^A(q^2) = 0.03303234 (no unit)
Pi_T^A(q^2) = -0.04287464 (no unit)
Pi_P(q^2), Pi_P(0) = 0.07637393, 0.01764977 M^2
q^2 F_A = 0.52851740 M^4
(mass factor)^2 [Pi_P(q^2)-Pi_P(0)] = 0.52851740 M^4
F_A(q^2)-F_A(0): loop -0.02717150, dispersion -0.02717150 M^2
at s: Im Pi_L^A, Im Pi_T^A = 0.01343781, 0.00766453 (no unit)
at s: Im Pi_P = 0.38223114 M^2
threshold powers A: long. 0.5000, transv. 1.5000
d = 1.5, A: qq contraction -2.54564693 M^1.5
d = 1.5, A: scalar term 13.19166701, contact -15.73731394 M^1.5
equal masses m = 1.5 M: |F_V| below 1e-14 M^2: True
equal masses: F_A(q^2) = -0.12138667 M^2
F_V/delta^2 at splitting 0.001 M = -0.02072533 (no unit)
F_V/delta^2, equal-mass limit = -0.02072533 (no unit)
all assertions hold
```
